**Thermal emission of a resonant sphere beyond its geometric area**

A sphere at temperature T emits the spectral power P = 4π σ_abs B, where σ_abs is its absorption cross-section and B the blackbody radiance per angular frequency. The electric-dipole part of σ_abs is at most 3λ²/(8π), where λ is the wavelength, and reaches this limit on resonance when radiative and absorptive damping are equal. The program asserts that noise-driven emission from an irregular dipole cluster equals its direction-averaged absorption times the blackbody factor. It also asserts that the heat deposited inside randomly chosen spheres agrees with the Mie dipole absorption and respects the limit. Further assertions cover the small-sphere matching condition, the peak absorption at several damping ratios, and the approach to ray optics for a large absorbing sphere. For a model polar crystal with rough silicon-carbide-like parameters, the output shows a matched radius of 0.720 µm and a dipole cross-section 8.5 times the geometric one. The total emissivity at 300 K is nevertheless only 0.12, because the absorption cross-section exceeds the geometric one only in two narrow bands: around the electric-dipole line, which is about 1.2 meV wide, and around a weaker magnetic-dipole resonance near 97 meV.

## Verification by program

```python
"""
Thermal emission of a sphere is not capped by its geometric area.

Result under test: emitted power per angular frequency is
    P = 4 pi sigma_abs B,   B = hbar w^3 n / (4 pi^3 c^2),
and the electric-dipole part of sigma_abs is at most 3 lambda^2/(8 pi).
The limit is reached on resonance when radiative and absorptive
damping are equal.

Symbols: eps = relative permittivity (Im eps > 0 for loss), a = radius,
x = 2 pi a/lambda, n = Bose occupation, Q = sigma_abs/(pi a^2),
a1 = electric-dipole Mie coefficient, and channel emissivity
= 4 (Re a1 - |a1|^2) = dipole cross-section / (3 lambda^2/(8 pi)).
Material numbers are rough values in the regime of silicon carbide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import fsolve, minimize, minimize_scalar
from scipy.special import spherical_jn, spherical_yn

MEV = 1e-3 * const.e
E_TO, E_LO, EPS_INF, GAMMA = 99.0, 120.0, 6.7, 0.6   # meV, meV, 1, meV
TEMPERATURE = 300.0                                   # K
STRENGTH = EPS_INF * (E_LO**2 - E_TO**2)              # meV^2


def wavelength_um(energy):
    return const.h * const.c / (energy * MEV) * 1e6


def size_parameter(energy, radius):
    return 2 * np.pi * radius / wavelength_um(energy)


def permittivity(energy, gamma=GAMMA, plasma_sq=0.0, carrier_width=0.0):
    lattice = EPS_INF + STRENGTH / (E_TO**2 - energy**2 - 1j*gamma*energy)
    return lattice - plasma_sq / (energy**2 + 1j*carrier_width*energy)


def mie_coefficients(eps, x, top):
    """Electric and magnetic Mie coefficients of orders 1..top."""
    n = np.arange(top + 1)
    order = n[1:]
    m = np.sqrt(complex(eps))
    z = m * x
    jx, jz = spherical_jn(n, x), spherical_jn(n, z)
    hx = jx + 1j * spherical_yn(n, x)
    psi, dpsi = x*jx[1:], x*jx[:-1] - order*jx[1:]
    xi, dxi = x*hx[1:], x*hx[:-1] - order*hx[1:]
    psi_in, dpsi_in = z*jz[1:], z*jz[:-1] - order*jz[1:]
    electric = (m*psi_in*dpsi - psi*dpsi_in) / (m*psi_in*dxi - xi*dpsi_in)
    magnetic = (psi_in*dpsi - m*psi*dpsi_in) / (psi_in*dxi - m*xi*dpsi_in)
    return electric, magnetic


def emissivity_dipole(eps, x):
    a1 = mie_coefficients(eps, x, 1)[0][0]
    return 4 * (a1.real - abs(a1)**2)


def q_absorption(eps, x):
    top = int(x + 4 * x**(1/3) + 3)
    a, b = mie_coefficients(eps, x, top)
    weight = 2 * np.arange(1, top + 1) + 1
    return 2/x**2 * np.sum(weight*(a.real - abs(a)**2 + b.real - abs(b)**2))


def heat_inside_dipole(eps, x):
    """Dipole absorption / (3 lambda^2/8pi) from the heat density inside."""
    m = np.sqrt(complex(eps))
    z = m * x
    j0, j1 = spherical_jn(0, x), spherical_jn(1, x)
    h0 = j0 + 1j*spherical_yn(0, x)
    h1 = j1 + 1j*spherical_yn(1, x)
    inner = spherical_jn(1, z)
    d_inner = z*spherical_jn(0, z) - inner
    amplitude = m / (m*z*inner*(x*h0 - h1) - x*h1*d_inner)
    t, w = np.polynomial.legendre.leggauss(80)
    r, w = x*(t + 1)/2, w*x/2
    rho = m * r
    f1 = spherical_jn(1, rho)
    df = rho*spherical_jn(0, rho) - f1
    density = 16/3*abs(f1/rho)**2 + 8/3*abs(df/rho)**2
    sigma = eps.imag*9/4*abs(amplitude)**2*np.pi*np.sum(w*r**2*density)
    return sigma / (1.5*np.pi)


def directions(count):
    """Unit vectors and solid-angle weights on the sphere."""
    t, w = np.polynomial.legendre.leggauss(count)
    phi = np.arange(2*count) * np.pi / count
    c, f = np.meshgrid(t, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    vectors = np.stack([s*np.cos(f), s*np.sin(f), c], axis=-1).reshape(-1, 3)
    return vectors, np.repeat(w, 2*count) * np.pi / count


def dipole_field_tensor(separation):
    """Free-space dipole field tensor, k = 1 and vacuum permittivity = 1."""
    r = np.linalg.norm(separation)
    rr = np.outer(separation, separation) / r**2
    unit = np.eye(3)
    return np.exp(1j*r)/(4*np.pi*r) * (
        unit - rr + (3*rr - unit)*(1/r**2 - 1j/r))


# --- noise normalization: weakly damped unit oscillator, kT = hbar w0 ---
width = 1e-3


def oscillator_noise(w):
    return 2/np.pi*width*w/((1 - w*w)**2 + (width*w)**2)/np.expm1(w)


noise_total = sum(quad(oscillator_noise, lo, hi, limit=400)[0] for lo, hi in
                  [(1e-9, 0.9), (0.9, 1), (1, 1.1), (1.1, 40)])
assert abs(noise_total*np.expm1(1.0) - 1) < 0.01   # damping is finite

# --- mean static self-field of an off-centre dipole inside a unit sphere ---
unit_vectors, solid_angle = directions(48)
source = np.array([0.3, 0.2, 0.4])
moment = np.array([0.7, -0.5, 1.1])
offset = unit_vectors - source
potential = offset @ moment / (4*np.pi*np.linalg.norm(offset, axis=1)**3)
field_integral = -(solid_angle*potential) @ unit_vectors
assert np.allclose(field_integral, -moment/3, atol=1e-9)

# --- radiation reaction field from the dipole field close to its source ---
near = dipole_field_tensor(np.array([0.006, 0.0, 0.008])).imag
assert np.allclose(near, np.eye(3)/(6*np.pi), atol=1e-5)

# --- noise-driven dipole of a small sphere gives its absorption (k = 1) ---
eps_test, x_test = -2.3 + 0.2j, 0.4
volume = 4*np.pi*x_test**3/3
self_field = -1/(3*volume) + 1j/(6*np.pi)
response = 1/(1 - volume*(eps_test - 1)*self_field)
sigma_from_noise = volume*eps_test.imag*abs(response)**2
alpha0 = 4*np.pi*x_test**3*(eps_test - 1)/(eps_test + 2)
alpha = alpha0/(1 - 1j*alpha0/(6*np.pi))
sigma_from_alpha = alpha.imag - abs(alpha)**2/(6*np.pi)
assert abs(sigma_from_noise/sigma_from_alpha - 1) < 1e-10

# --- emission from noise equals averaged absorption for an odd cluster ---
places = np.array([[0, 0, 0], [1.1, 0.2, 0], [-0.3, 1.3, 0.4],
                   [0.5, -0.6, 1.2], [-1.0, -0.4, -0.9]])
chi = np.repeat([2+0.7j, -1+0.4j, 3+1.5j, 0.5+0.9j, -2+1.1j], 3)
coupling = np.zeros((15, 15), complex)
for i in range(5):
    for j in range(5):
        block = (1j*np.eye(3)/(6*np.pi) if i == j
                 else dipole_field_tensor(places[i] - places[j]))
        coupling[3*i:3*i+3, 3*j:3*j+3] = block
dressing = np.linalg.inv(np.eye(15) - chi[:, None]*coupling)
correlation = dressing @ np.diag(2/np.pi*chi.imag) @ dressing.conj().T
emitted, absorbed = 0.0, 0.0
for ray, weight in zip(*directions(16)):
    first = np.cross(ray, [0.3, 0.5, 0.8])
    first /= np.linalg.norm(first)
    for polarization in (first, np.cross(ray, first)):
        phase = np.exp(1j*places @ ray)
        incoming = np.outer(phase, polarization).ravel()
        outgoing = incoming.conj()
        radiated = (outgoing @ correlation @ outgoing.conj()).real
        emitted += weight*radiated/(16*np.pi**2)
        induced = dressing @ (chi*incoming)
        absorbed += weight*np.sum(chi.imag*abs(induced/chi)**2)/(8*np.pi)
cluster_ratio = emitted/(absorbed/np.pi**2)
assert abs(cluster_ratio - 1) < 1e-8

# --- dipole limit tested with the heat density inside random spheres ---
rng = np.random.default_rng(4)
for _ in range(60):
    eps_random = complex(rng.uniform(-15, 15), rng.uniform(0.02, 8))
    x_random = rng.uniform(0.05, 2.5)
    heat = heat_inside_dipole(eps_random, x_random)
    assert abs(heat - emissivity_dipole(eps_random, x_random)) < 1e-7
    assert 0 < heat <= 1 + 1e-9

# --- permittivity that gives a1 = 1/2 in a small sphere ---
x_small = 0.03


def trial_eps(v):
    return -2 - 2.4*x_small**2 + 2*x_small**3*complex(v[0], v[1])


def mismatch(v):
    a1 = mie_coefficients(trial_eps(v), x_small, 1)[0][0]
    return [2*a1.real - 1, 2*a1.imag]


matched = trial_eps(fsolve(mismatch, [0.0, 1.0], xtol=1e-10))
assert max(map(abs, mismatch([(matched.real + 2 + 2.4*x_small**2)
                             / (2*x_small**3),
                             matched.imag/(2*x_small**3)]))) < 1e-6
assert abs(matched.real + 2 + 2.4*x_small**2) < 0.05*2.4*x_small**2
assert abs(matched.imag/(2*x_small**3) - 1) < 0.02

# --- peak emissivity against the ratio of the two damping rates ---
x_peak = 0.05
for loss in (1e-4, 2.5e-4, 2e-3):
    centre = -2 - 2.4*x_peak**2
    best = minimize_scalar(
        lambda re: -emissivity_dipole(complex(re, loss), x_peak),
        bounds=(centre - 5e-4, centre + 5e-4), method="bounded",
        options={"xatol": 1e-9})
    u = 2*x_peak**3/loss
    assert abs(-best.fun/(4*u/(1 + u)**2) - 1) < 0.02  # finite-size terms

# --- large absorbing sphere returns to ray optics ---
eps_large = 2 + 1j


def ray_absorption(theta):
    c, s = np.cos(theta), np.sin(theta)
    root = np.sqrt(eps_large - s*s)
    r_s = (c - root)/(c + root)
    r_p = (eps_large*c - root)/(eps_large*c + root)
    return (1 - (abs(r_s)**2 + abs(r_p)**2)/2)*2*s*c


q_ray = quad(ray_absorption, 0, np.pi/2)[0]
q_50, q_200 = q_absorption(eps_large, 50.0), q_absorption(eps_large, 200.0)
assert abs(q_200 - q_ray) < abs(q_50 - q_ray)
assert abs(q_200 - q_ray) < 0.05 and q_ray < 1


# --- search in photon energy and radius for the model crystal ---
def optimise(gamma, loss_divisor, per_area):
    """Maximise dipole emissivity, or dipole Q when per_area is true."""
    energy0 = np.sqrt(E_TO**2 + STRENGTH/(EPS_INF + 2))
    for _ in range(5):
        x0 = (permittivity(energy0, gamma).imag/loss_divisor)**(1/3)
        energy0 = np.sqrt(E_TO**2 + STRENGTH/(EPS_INF + 2 + 2.4*x0**2))
    radius0 = x0*wavelength_um(energy0)/(2*np.pi)

    def unpack(v):
        return energy0 + gamma*v[0], radius0*np.exp(v[1])

    def objective(v):
        energy, radius = unpack(v)
        x = size_parameter(energy, radius)
        value = emissivity_dipole(permittivity(energy, gamma), x)
        return -1.5*value/x**2 if per_area else -value

    found = minimize(objective, [0, 0], method="Nelder-Mead", options={
        "initial_simplex": [[0, 0], [0.5, 0], [0, 0.2]],
        "xatol": 1e-7, "fatol": 1e-10, "maxiter": 800})
    energy, radius = unpack(found.x)
    return energy, radius, -found.fun


energy_c, radius_c, emissivity_c = optimise(GAMMA, 2, False)
energy_q, radius_q, q_best = optimise(GAMMA, 10, True)
eps_c, x_c = permittivity(energy_c), size_parameter(energy_c, radius_c)
assert emissivity_c > 1 - 1e-6
assert abs(heat_inside_dipole(eps_c, x_c) - 1) < 1e-6
low_loss = []
for factor in (0.1, 0.01):
    e_low, r_low, em_low = optimise(GAMMA*factor, 2, False)
    assert em_low > 1 - 1e-6
    low_loss.append((factor, r_low, 1.5*em_low/size_parameter(e_low, r_low)**2))
e_area, r_area, q_area = optimise(GAMMA*0.01, 10, True)
x_area = size_parameter(e_area, r_area)
em_area = q_area*x_area**2/1.5
assert abs(r_area/low_loss[1][1]/0.2**(1/3) - 1) < 0.04  # finite-size terms
assert abs(em_area/(5/9) - 1) < 0.04

# --- spectral and total thermal power of the matched sphere ---
kt = const.k*TEMPERATURE/MEV
area = np.pi*(radius_c*1e-6)**2
sigma_limit = 3*wavelength_um(energy_c)**2/(8*np.pi)
q_dipole = sigma_limit*emissivity_c/(np.pi*radius_c**2)
q_full = q_absorption(eps_c, x_c)


def black_power(energy):
    """Power per meV (W/meV) of a black sphere with the matched radius."""
    omega = energy*MEV/const.hbar
    radiance = const.hbar*omega**3/(4*np.pi**3*const.c**2)/np.expm1(energy/kt)
    return 4*np.pi*area*radiance*MEV/const.hbar


occupation = 1/np.expm1(energy_c/kt)
channel_power = 3*energy_c*MEV*occupation/(2*np.pi)*MEV/const.hbar
assert abs(q_dipole*black_power(energy_c)/channel_power - 1) < 1e-5
grid = np.concatenate([np.arange(2, 80, 0.25), np.arange(80, 130, 0.02),
                       np.arange(130, 600, 0.5)])
q_grid = np.array([q_absorption(permittivity(e), size_parameter(e, radius_c))
                   for e in grid])
spectrum = q_grid*black_power(grid)
power = trapezoid(spectrum, grid)
black_total = trapezoid(black_power(grid), grid)
stefan = 4*area*const.sigma*TEMPERATURE**4
assert abs(black_total/stefan - 1) < 2e-3
assert abs(trapezoid(spectrum[::2], grid[::2])/power - 1) < 0.01
assert q_full > 1 and power < stefan
line = np.arange(105, 122, 0.01)
line_em = np.array([emissivity_dipole(permittivity(e),
                    size_parameter(e, radius_c)) for e in line])
above = line[line_em > 0.5]
fwhm = above[-1] - above[0]


def peak(radius, **material):
    """Largest full Q and largest dipole emissivity between 100 and 122 meV."""
    energies = np.arange(100, 122, 0.02)
    pairs = [(permittivity(e, **material), size_parameter(e, radius))
             for e in energies]
    return (max(q_absorption(*p) for p in pairs),
            max(emissivity_dipole(*p) for p in pairs))


# --- sizes of neglected effects; rough material inputs ---
density_cm3, mass_ratio, mobility_cm2 = 1e17, 0.4, 300.0
conductivity, heat_capacity = 300.0, 2.2      # W/(m K), J/(cm3 K)
mass = mass_ratio*const.m_e
plasma_sq = (density_cm3*1e6*const.e**2/(const.epsilon_0*mass)
             * (const.hbar/MEV)**2)
carrier_width = const.hbar*const.e/(mass*mobility_cm2*1e-4)/MEV
q_peak, _ = peak(radius_c)
q_hot, em_hot = peak(radius_c, gamma=2*GAMMA)
q_doped, _ = peak(radius_c, plasma_sq=plasma_sq, carrier_width=carrier_width)
temperature_drop = power/(4*np.pi*conductivity*radius_c*1e-6)
cooling = power/(heat_capacity*1e6*4/3*np.pi*(radius_c*1e-6)**3)
energy_point = np.sqrt(E_TO**2 + STRENGTH/(EPS_INF + 2))
x_point = (permittivity(energy_point).imag/2)**(1/3)
radius_point = x_point*wavelength_um(energy_point)/(2*np.pi)

print(f"Transverse phonon energy (rough input): {E_TO:.1f} meV")
print(f"Longitudinal phonon energy (rough input): {E_LO:.1f} meV")
print(f"High-frequency permittivity (rough input): {EPS_INF:.1f}")
print(f"Phonon damping (rough input): {GAMMA:.2f} meV")
print(f"Temperature: {TEMPERATURE:.0f} K")
print(f"Cluster emission / Kirchhoff prediction: {cluster_ratio:.8f}")
print(f"Large absorbing sphere, ray-optics Q: {q_ray:.4f}")
print(f"Same permittivity, Mie Q at x = 50: {q_50:.4f}")
print(f"Same permittivity, Mie Q at x = 200: {q_200:.4f}")
print(f"Point-dipole resonance energy: {energy_point:.2f} meV")
print(f"Point-dipole matched radius: {radius_point:.3f} um")
print(f"Mie matched photon energy: {energy_c:.2f} meV")
print(f"Mie matched wavelength: {wavelength_um(energy_c):.3f} um")
print(f"Mie matched radius: {radius_c:.3f} um")
print(f"Matched size parameter x: {x_c:.4f}")
print(f"Permittivity there, real part: {eps_c.real:.4f}")
print(f"Permittivity there, imaginary part: {eps_c.imag:.4f}")
print(f"Dipole channel emissivity: {emissivity_c:.6f}")
print(f"Dipole limit 3 lambda^2/(8 pi): {sigma_limit:.3f} um2")
print(f"Geometric cross-section: {np.pi*radius_c**2:.3f} um2")
print(f"Dipole cross-section / geometric: {q_dipole:.3f}")
print(f"Full Mie cross-section / geometric: {q_full:.3f}")
print(f"Share of other multipoles: {100*(1-q_dipole/q_full):.2f} %")
print(f"Bose occupation at matched energy: {occupation:.5f}")
print(f"Dipole spectral power: {channel_power*1e12:.2f} pW/meV")
print(f"Black-area spectral power: {black_power(energy_c)*1e12:.2f} pW/meV")
print(f"Dipole line full width at half maximum: {fwhm:.2f} meV")
print(f"Total emitted power: {power*1e12:.1f} pW")
print(f"Total power of equal black area: {stefan*1e12:.1f} pW")
print(f"Total emissivity: {power/stefan:.4f}")
print(f"Radius of largest dipole Q: {radius_q:.3f} um")
print(f"Largest dipole Q: {q_best:.3f}")
print(f"Dipole emissivity there: "
      f"{q_best*size_parameter(energy_q, radius_q)**2/1.5:.4f}")
for radius in (0.02, 0.1, 0.2, 0.4, 0.8, 1.6):
    q_radius, em_radius = peak(radius)
    print(f"Radius {radius:.2f} um, between phonon energies: peak full Q {q_radius:.3f}, "
          f"peak dipole emissivity {em_radius:.4f}")
for factor, radius, ratio in low_loss:
    print(f"Damping x {factor:g}: matched radius {radius:.4f} um, "
          f"dipole Q {ratio:.2f}")
print(f"Matched radius, peak full Q over energy: {q_peak:.3f}")
print(f"Same radius, doubled damping, peak full Q: {q_hot:.3f}")
print(f"Same radius, doubled damping, dipole emissivity: {em_hot:.4f}")
print(f"Carrier density (rough input): {density_cm3:.1e} cm^-3")
print(f"Carrier mass (rough input): {mass_ratio:.1f} electron masses")
print(f"Carrier mobility (rough input): {mobility_cm2:.0f} cm2/Vs")
print(f"Same radius with carriers, peak full Q: {q_doped:.3f}")
print(f"Thermal conductivity (rough input): {conductivity:.0f} W/(m K)")
print(f"Heat capacity (rough input): {heat_capacity:.1f} J/(cm3 K)")
print(f"Internal temperature drop, scale: {temperature_drop:.2e} K")
print(f"Initial cooling rate if unheated: {cooling:.1f} K/s")
print("all tests passed")
```

Printed output:

```
Transverse phonon energy (rough input): 99.0 meV
Longitudinal phonon energy (rough input): 120.0 meV
High-frequency permittivity (rough input): 6.7
Phonon damping (rough input): 0.60 meV
Temperature: 300 K
Cluster emission / Kirchhoff prediction: 1.00000000
Large absorbing sphere, ray-optics Q: 0.8895
Same permittivity, Mie Q at x = 50: 0.9760
Same permittivity, Mie Q at x = 200: 0.9159
Point-dipole resonance energy: 115.51 meV
Point-dipole matched radius: 0.751 um
Mie matched photon energy: 114.77 meV
Mie matched wavelength: 10.803 um
Mie matched radius: 0.720 um
Matched size parameter x: 0.4189
Permittivity there, real part: -2.4366
Permittivity there, imaginary part: 0.1866
Dipole channel emissivity: 1.000000
Dipole limit 3 lambda^2/(8 pi): 13.930 um2
Geometric cross-section: 1.630 um2
Dipole cross-section / geometric: 8.548
Full Mie cross-section / geometric: 8.564
Share of other multipoles: 0.19 %
Bose occupation at matched energy: 0.01194
Dipole spectral power: 159.30 pW/meV
Black-area spectral power: 18.64 pW/meV
Dipole line full width at half maximum: 1.17 meV
Total emitted power: 372.3 pW
Total power of equal black area: 2994.1 pW
Total emissivity: 0.1244
Radius of largest dipole Q: 0.445 um
Largest dipole Q: 13.080
Dipole emissivity there: 0.5877
Radius 0.02 um, between phonon energies: peak full Q 0.824, peak dipole emissivity 0.0001
Radius 0.10 um, between phonon energies: peak full Q 4.118, peak dipole emissivity 0.0094
Radius 0.20 um, between phonon energies: peak full Q 8.035, peak dipole emissivity 0.0734
Radius 0.40 um, between phonon energies: peak full Q 12.905, peak dipole emissivity 0.4696
Radius 0.80 um, between phonon energies: peak full Q 6.770, peak dipole emissivity 0.9714
Radius 1.60 um, between phonon energies: peak full Q 2.807, peak dipole emissivity 0.2646
Damping x 0.1: matched radius 0.3452 um, dipole Q 36.85
Damping x 0.01: matched radius 0.1615 um, dipole Q 167.89
Matched radius, peak full Q over energy: 8.563
Same radius, doubled damping, peak full Q: 7.628
Same radius, doubled damping, dipole emissivity: 0.8888
Carrier density (rough input): 1.0e+17 cm^-3
Carrier mass (rough input): 0.4 electron masses
Carrier mobility (rough input): 300 cm2/Vs
Same radius with carriers, peak full Q: 8.557
Thermal conductivity (rough input): 300 W/(m K)
Heat capacity (rough input): 2.2 J/(cm3 K)
Internal temperature drop, scale: 1.37e-07 K
Initial cooling rate if unheated: 108.1 K/s
all tests passed
```
